# The $q=0$ term and k-point convergence of screened exchange in insulators, part 2

An exact-exchange code for periodic insulators uses $v(r)=e^2\,\mathrm{erfc}(wr)/r$ (Gaussian units, $w=0.11\ \mathrm{bohr}^{-1}$, exchange fraction $\eta=1/4$) but skips $\mathbf q=0$. What does this cost, and must the k-point spacing be much smaller than $w$? The kernel is

$$\tilde v(q)=4\pi e^2\int_0^{1/4w^2}e^{-tq^2}\,dt, \tag{1}$$

with $\tilde v(0)=\pi e^2/w^2=259.64\,e^2\ \mathrm{bohr}^2$ and half height at $q=2.525\,w$.

An $n\times n\times n$ grid ($N_k=n^3$, cell volume $\Omega$, $N_\sigma$ occupied bands per spin) implies a supercell of volume $V=N_k\Omega$, with lattice $\{\mathbf R\}$, shortest nonzero vector length $d$ and reciprocal lattice $\{\mathbf Q\}$. The occupied orbitals $\psi_i$, normalized over $V$, have density matrix $\gamma_N$ and projector $P$. At full strength, the exchange energy per electron and exchange operator follow from

$$\varepsilon_x=-\frac{1}{2N_kN_\sigma}\int_V d^3r\int_{\text{all space}}d^3r'\,|\gamma_N(\mathbf r,\mathbf r')|^2\,v(\mathbf r-\mathbf r'). \tag{2}$$

$$\sum_{\mathbf R}v(\mathbf u+\mathbf R)=\frac1V\sum_{\mathbf Q}\tilde v(Q)\,e^{i\mathbf Q\cdot\mathbf u}, \tag{3}$$

$$\varepsilon_x=-\frac{1}{2V}\sum_{\mathbf Q}S(\mathbf Q)\,\tilde v(Q),\qquad S(\mathbf Q)=\frac{1}{N_kN_\sigma}\sum_{ij}\left|\langle j|e^{i\mathbf Q\cdot\mathbf r}|i\rangle\right|^2. \tag{4}$$

$$K=-\frac1V\sum_{\mathbf Q}\tilde v(Q)\,e^{i\mathbf Q\cdot\mathbf r}P\,e^{-i\mathbf Q\cdot\mathbf r}. \tag{5}$$

Equation (3) holds for any rapidly decaying function. Skipping $\mathbf Q=0$ preserves the orbitals but raises the energy per electron and each occupied level by, respectively (times $\eta$ in a hybrid),

$$\Delta\varepsilon_x=\frac{\tilde v(0)}{2V}=\frac{\pi e^2}{2w^2\,\Omega N_k}. \tag{6}$$

$$c=\frac{\pi e^2}{w^2\,\Omega N_k}, \tag{7}$$

With the term kept, the energy error $\delta_{\rm in}$ comes from periodic images of the exchange hole, plus aliasing: cross terms between copies of the converged density matrix $\gamma_\infty$, which is bounded by $Ce^{-\kappa|\mathbf r-\mathbf r'|}$. The hole size enters through $\beta$ ($\beta=0$: point hole). For cubic symmetry and a local potential $U$, with cell-periodic Bloch parts $u_{n\mathbf k}$ and band energies $E_{n\mathbf k}$,

$$\beta=\frac{1}{N_kN_\sigma}\sum_{\mathbf k}\sum_n^{\rm occ}\sum_l^{\rm empty}\frac{\hbar^2\,|\langle u_{l\mathbf k}|p_x|u_{n\mathbf k}\rangle|^2}{m^2(E_{l\mathbf k}-E_{n\mathbf k})^2}. \tag{10}$$

A Gaussian hole gives, without aliasing and for $d\gg2\sqrt\beta$,

$$\frac1{w'^2}=\frac1{w^2}+4\beta. \tag{11}$$

$$\delta_{\rm in}\simeq-\frac{e^2}{2}\sum_{\mathbf R\ne0}\frac{\mathrm{erfc}(w'R)}{R}. \tag{12}$$

Hole-shape corrections are small while $\lambda\sqrt\beta$ is small, where $\lambda=2w^2R$.

## The criterion for resolving $w$

Integrating $\mathrm{erfc}\,x=\frac{2}{\sqrt\pi}\int_x^\infty\frac{1}{2s}\,2s\,e^{-s^2}ds$ by parts twice gives $\mathrm{erfc}\,x=\frac{e^{-x^2}}{\sqrt\pi x}\left(1-\frac1{2x^2}+\dots\right)$. The average of the diagonal elements of $K$ over the occupied states is $2\varepsilon_x$ by (4) and (5), so, up to aliasing, the level error averaged over the occupied states is twice (12). A single state deviates from this average, starting at second order in $\lambda\sqrt\beta$. Its hole contains $\gamma_\infty$ once rather than squared, so the bound on its tail is $e^{-\kappa u}$ rather than $e^{-2\kappa u}$; (12) with that state's own term of (10) is only an estimate, and the criterion below is for the average, not a bound on band-edge levels. For $x=w'd$ well above 1 the $z$ nearest images dominate (12), and this average error on an occupied level stays below a tolerance $\tau$ when

$$\eta\,z\,\frac{e^2}{d}\,\frac{e^{-x^2}}{\sqrt\pi\,x}<\tau,\qquad x=w'd. \tag{13}$$

The left side overestimates the nearest-shell sum by a relative amount of about $1/2x^2$. The condition is on a length: the supercell implied by the grid must be a few times $1/w$ across. Because the error falls like $e^{-w'^2d^2}$, the required $d$ grows only as $\sqrt{\ln(1/\tau)}$. A Gaussian eventually falls below the exponential bound on the aliasing, so at large enough $d$ (13) alone no longer guarantees the tolerance, and the available bound on the remaining error is set by the decay of $\gamma_\infty$, a property of the material, rather than by $w$. When $\gamma_\infty$ decays slowly, as in a crystal whose smallest direct gap is not large beside its band widths, aliasing can exceed the image sum already on coarse grids. For the model crystal below with $V_0$ lowered to $5.44$ eV (indirect gap $1.95$ eV, smallest direct gap $5.4$ eV, occupied band width $5.2$ eV), the image part and the aliasing part are $-42$ and $+63$ meV per electron at $n=3$, and $-2.2$ and $-21$ meV at $n=4$. It has no fixed sign and can add to the image sum or cancel part of it, so (13) is then neither sufficient nor necessary, and convergence must be checked directly in $n$.

## The net error with the term skipped

Adding (6) to (12),

$$\delta_{\rm out}=\delta_{\rm in}+\frac{\pi e^2}{2w^2V}. \tag{14}$$

For $wd\gg1$ the first term dies off and $N_k\delta_{\rm out}\to\pi e^2/2w^2\Omega$. This is the $1/N_k$ law, and it holds for the net error only on grids that resolve $w$. For coarse grids the two terms largely cancel, as the Ewald identity shows. Define

$$M(w)=\sum_{\mathbf R\neq0}\frac{\mathrm{erfc}(wR)}{R}-\frac{2w}{\sqrt\pi}-\frac{\pi}{w^2V}+\frac{4\pi}{V}\sum_{\mathbf Q\ne0}\frac{e^{-Q^2/4w^2}}{Q^2}.$$

The $w$ derivative of the first two terms is $-\frac{2}{\sqrt\pi}\sum_{\mathbf R}e^{-w^2R^2}$ over all $\mathbf R$, the second term supplying $\mathbf R=0$. The transform of $e^{-w^2r^2}$ is $\pi^{3/2}w^{-3}e^{-q^2/4w^2}$, so (3) at $\mathbf u=0$ turns this into $-\frac{2\pi}{w^3V}\sum_{\mathbf Q}e^{-Q^2/4w^2}$. The third term contributes $+\frac{2\pi}{w^3V}$, and the fourth, from $\frac{d}{dw}(-Q^2/4w^2)=Q^2/2w^3$, contributes $+\frac{2\pi}{w^3V}\sum_{\mathbf Q\neq0}e^{-Q^2/4w^2}$. The total is zero. $M$ is independent of $w$ and has the dimension of an inverse length, so for a simple cubic supercell of edge $L=d$ it equals $-\alpha/L$; summing both series at $wL=2$ gives $\alpha=2.837297$.

Solve this for the image sum at $w'$ and insert it in (12) and (14). The volume terms combine through (11) as $-\frac{e^2}{2}\frac{\pi}{V}\left(\frac1{w'^2}-\frac1{w^2}\right)=-\frac{e^2}{2}\frac{4\pi\beta}{V}$, so

$$\delta_{\rm out}=\frac{e^2}{2}\left[\frac{\alpha}{L}-\frac{2w'}{\sqrt\pi}-\frac{4\pi\beta}{L^3}+\frac{4\pi}{L^3}\sum_{\mathbf Q\neq0}\frac{e^{-Q^2/4w'^2}}{Q^2}\right]. \tag{15}$$

The six shortest $\mathbf Q$, of length $2\pi/L$, contribute $\frac{6}{\pi L}e^{-\pi^2/(w'L)^2}$, negligible beside $\alpha/L$ for $w'L\lesssim1$. In that regime the largest term is $\alpha e^2/2L\propto N_k^{-1/3}$, but the constant $2w'/\sqrt\pi$ removes a fraction $2w'L/(\sqrt\pi\,\alpha)\approx0.40\,w'L$ of it, so the net error follows $N_k^{-1/3}$ closely only for $w'L\ll1$; for $w\to0$ with $L\gg\sqrt\beta$ it becomes the error of skipping the singular point of the bare Coulomb kernel. A grid whose smallest nonzero $Q$ is far above $2w$ sees $\tilde v\simeq4\pi e^2/Q^2$ at every point but the origin, and cannot tell the two kernels apart.

On such a grid keeping the term is the worse choice, because the value $\tilde v(0)$ is assigned to a whole grid cell over most of which the kernel is far smaller: $|\delta_{\rm in}|=\pi e^2/2w^2V-\delta_{\rm out}$ grows as $1/w^2L^3$. The two errors have equal size when $-\delta_{\rm in}=\delta_{\rm out}$, that is, for a point hole, when $\sum_{\mathbf R\ne0}\mathrm{erfc}(wR)/R=\pi/2w^2V$. A numerical root search on the lattice sum gives $wd=0.940$ for a simple cubic supercell and $wd=1.035$ for an fcc one, or $d=8.55$ and $9.41$ bohr at $w=0.11\ \mathrm{bohr}^{-1}$.

## A model crystal with real Bloch functions

Energies below use $e^2/\mathrm{bohr}=27.211$ eV. Take a simple cubic crystal with $U=-V_0\sum_{i}\cos(2\pi x_i/a)$, round parameters $a=6$ bohr and $V_0=27.211$ eV, and the lowest band filled for each spin. The Hamiltonian separates, so the orbitals are products of one-dimensional Bloch functions, obtained by diagonalizing in 19 plane waves per $k$, and $S(\mathbf Q)=s(Q_x)s(Q_y)s(Q_z)$. The one-body gap is 22.7 eV. Exchange is evaluated at full strength on these fixed orbitals. The sum (4) is done directly for $|Q_i|\le8\cdot2\pi/a$. The converged value comes from $n=20$, where (1) factorizes the sum into the cube of a one-dimensional one under a Gauss–Legendre $t$ integral: $\varepsilon_x=-8.63085$ eV per electron.

Equation (10) gives $\beta=0.5661\ \mathrm{bohr}^2$, and $-\ln s(Q)/Q^2$ at the smallest $Q$ of the $n=20$ grid gives the same four figures. Then $1/w'^2=82.64+2.26=84.91\ \mathrm{bohr}^2$ and $w'=0.10852\ \mathrm{bohr}^{-1}$. The coefficient in (6) is $259.64/(2\cdot6^3)\times27.211\ \mathrm{eV}=16.354$ eV. Errors relative to the converged $\varepsilon_x$, in meV per electron, with $L=na$:

| $n$ | $wL$ | skipped | term (6) | kept | Eq. (12) |
|---|---|---|---|---|---|
| 1 | 0.66 | 4421 | 16354 | −11930 | −12030 |
| 2 | 1.32 | 1500.1 | 2044.3 | −544.2 | −543.0 |
| 3 | 1.98 | 579.1 | 605.7 | −26.62 | −26.62 |
| 4 | 2.64 | 254.75 | 255.54 | −0.785 | −0.784 |
| 5 | 3.30 | 130.82 | 130.83 | −0.0113 | −0.0113 |
| 6 | 3.96 | 75.71 | 75.71 | −7.5×10⁻⁵ | −7.5×10⁻⁵ |

Equation (12) follows the kept-term error to within 1% of that error in every row, so aliasing has not taken over by $n=6$ in this strongly localized model. The row $n=1$ lies below the crossover and there keeping is worse; from $n=2$ on it is better. The skipped-term error reaches the $1/N_k$ law from below. The difference of the skipped-term energies at $n=6$ and $n=8$, divided by $6^{-3}-8^{-3}$, is 16.3543 eV, a number into which $\tilde v(0)$ never enters and which equals the coefficient of (6).

Definition (2) can also be evaluated in real space, using $\mathrm{erfc}(wr)/r=\frac{2}{\sqrt\pi}\int_w^\infty e^{-s^2r^2}ds$ to separate the coordinates, with the trapezoid rule in $u$ and Gauss–Legendre quadrature in $\ln s$. At $n=3$ it gives $-8.65747$ eV, the value of (4) with $\mathbf Q=0$ kept; without it (4) gives $-8.05176$ eV. For the diagonal elements of (5) at $\Gamma$ with $n=6$ and the term skipped, the occupied level is 151.43 meV above its converged value, twice the 75.71 meV of the table, while the empty state made of the second band along $x$ is off by less than $10^{-5}$ meV. The band edges, at $(\pi/a,\pi/a,\pi/a)$ and $(\pi/a,0,0)$, follow the image sum less well than the energy does. With the term kept, the gap is too large by 1.05, 1.19 and 2.3 times the image sum, that is twice $|(12)|$, at $n=2$, 4 and 6. For $V_0=13.6$ eV these factors are 1.25, 3.1 and about 100, and for $V_0=5.44$ eV the gap error is 149 meV at $n=4$ and 12 meV at $n=6$.

The unresolved regime appears on reducing $w$ to $0.04\ \mathrm{bohr}^{-1}$. At $n=2$ ($wL=0.48$) the skipped-term error is 2.547 eV, Eq. (15) without its last sum gives 2.548 eV, and the term (6) is 15.46 eV. At $n=3$ ($wL=0.72$) the three numbers are 1.515, 1.515 and 4.58 eV. The error falls by a factor 1.68, near the $3/2$ of $1/L$ and far from the $27/8$ of $1/N_k$.

## Numbers for the geometry of LiF

Equation (7) needs only the cell volume, and (12) only the supercell lattice and $\beta$. LiF has an fcc lattice with cube edge roughly $a\approx7.6$ bohr. The digits below treat this rough value as exact, so for the real crystal they are good to about two figures in the skipped term and less in the image sums. I have not computed $\beta$ for LiF; $\beta=0$ and a round $\beta=1\ \mathrm{bohr}^2$, for which $w'=0.10743\ \mathrm{bohr}^{-1}$, show the sensitivity. Aliasing is not included.

The cell volume is $\Omega=a^3/4=109.74\ \mathrm{bohr}^3$. An $n\times n\times n$ grid along the primitive reciprocal vectors has an fcc supercell with primitive vectors $n$ times longer, so $z=12$ and $d=na/\sqrt2=5.374\,n$ bohr. The skipped term on an occupied level is

$$\eta c=\frac14\cdot\frac{259.64}{109.74}\cdot\frac{27.211\ \mathrm{eV}}{N_k}=\frac{16.09\ \mathrm{eV}}{N_k},$$

and half of it, $8.05\ \mathrm{eV}/N_k$, per electron that takes part in the exchange sum. The image columns are $\eta e^2\sum_{\mathbf R\ne0}\mathrm{erfc}(w'R)/R$ summed over the fcc lattice; all energies are in meV.

| $n$ | $d$ (bohr) | $wd$ | $\eta c$ | images, $\beta=0$ | images, $\beta=1$ |
|---|---|---|---|---|---|
| 2 | 10.75 | 1.18 | 2012 | 804 | 882 |
| 3 | 16.12 | 1.77 | 596 | 62 | 74 |
| 4 | 21.50 | 2.36 | 251 | 3.1 | 4.1 |
| 5 | 26.87 | 2.96 | 129 | 0.089 | 0.14 |
| 6 | 32.24 | 3.55 | 75 | 0.0013 | 0.0024 |
| 8 | 42.99 | 4.73 | 31 | 4×10⁻⁸ | 1×10⁻⁷ |

With the term kept the occupied level is too low by the image column; with it skipped the level is too high by $\eta c$ minus that column, for example $2012-804=1208$ meV at $n=2$, $\beta=0$. To leading order in the hole size these are also the gap errors, with opposite sign. The $\eta c$ part is exact for the gap, but the image part is only an estimate: the expansion parameter $\lambda\sqrt\beta=2w^2d\sqrt\beta$ grows with $d$ and is already $0.65$ at $n=5$ for $\beta=1\ \mathrm{bohr}^2$, so the band-edge levels, occupied and empty, can differ appreciably from the image column.

For $\tau=1$ meV, a root search on the full image sum gives $d=23.3$ bohr for $\beta=0$ and $23.8$ bohr for $\beta=1\ \mathrm{bohr}^2$, with $w'd=2.565$ and $2.561$. In (13) the first case reads

$$\frac14\cdot12\cdot\frac{e^{-6.58}}{\sqrt\pi\cdot2.565\cdot23.32}\cdot27211\ \mathrm{meV}=1.07\ \mathrm{meV},$$

7% above the tolerance, in line with the leading overestimate $1/2x^2\approx0.08$. Since $d=21.5$ bohr at $n=4$ and $26.9$ bohr at $n=5$, the image sum, which estimates the band-averaged level error without aliasing, falls below 1 meV at $n=5$, $N_k=125$, for either $\beta$; whether the gap of the real crystal is converged to 1 meV there is not shown by this and has to be checked in $n$. With the term skipped one needs $N_k>16094$; as $25^3=15625$ falls short, this means $n=26$, $N_k=17576$, a value that could move by a unit with the rough lattice constant. A $\Gamma$-only calculation has $d=5.4$ bohr, below the fcc crossover of 9.4 bohr, which holds for a point hole; in the Gaussian model, aliasing aside, a finite hole moves the crossover outward, to 9.9 bohr for $\beta=1\ \mathrm{bohr}^2$.

As to the spacing, the kernel does not require it to be small compared with $w$, although a slowly decaying $\gamma_\infty$ can demand a finer grid. For a simple cubic supercell and a point hole the same 1 meV tolerance gives $L=22.2$ bohr, $wL=2.45$, and a spacing $2\pi/L=0.283\ \mathrm{bohr}^{-1}=2.57\,w$. A uniform grid integrates a smooth function with an error set by the real-space tail of that function at the image distance, which is the content of (3), and the tail of this kernel is Gaussian. That $2.57\,w$ lies close to the half height $2.525\,w$ depends on the tolerance chosen and has no further meaning.

In the code, set the kernel to $\pi e^2/w^2$ at $\mathbf q=0$. For results you already have on an insulator whose occupations were not disturbed, subtracting $\eta$ times (6) per electron from the energy and $\eta$ times (7) from the occupied levels reproduces the complete calculation on the same grid, since the orbitals are the same.
